# Capacitance change from interface charge in a depleted MOS capacitor: a numerical check

```python
"""
Result under test: at fixed gate voltage a depleted MOS capacitor obeys
    dC = s * C**3 * dQ / (q * eps_si * N * C_ox)
C    : high-frequency capacitance per area (interface traps frozen in the ac cycle)
C_ox : oxide capacitance per area;  eps_si : silicon permittivity
N    : net doping;  dQ : small change of interface charge per area
s    : +1 for n-type, -1 for p-type silicon
Internal units: cm, V, C, F, s. Gate voltage is counted from flat band.
The check solves the nonlinear Poisson-Boltzmann equation in oxide and silicon.
Minority carriers are left out of the solver. Their equilibrium sheet is
estimated only for the worked example at -0.75 V. The fourth structure and the
-1.0 V and -1.5 V points of the power fit lie beyond the onset of inversion:
there the results hold for deep depletion, and the law fails if minority
carriers reach equilibrium.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
eps_vac = const.epsilon_0 / 100.0          # F/cm
eps_si = 11.7 * eps_vac
eps_ox = 3.9 * eps_vac
NM = 1e-7                                  # cm


def thermal_voltage(temperature):
    return const.k * temperature / q


def solve_mos(sign, doping, t_ox, gate_v, sheet_charge=0.0, depth=0.0,
              temperature=300.0):
    """Return (capacitance per area, interface potential).

    sheet_charge lies at distance depth from the interface, inside the oxide.
    """
    v_th = thermal_voltage(temperature)
    debye = np.sqrt(eps_si * v_th / (q * doping))
    length = np.sqrt(2 * eps_si * abs(gate_v) / (q * doping)) + 25 * debye
    n_ox, n_si = 20, 3000
    h = length / n_si
    link = np.concatenate([np.full(n_ox, eps_ox * n_ox / t_ox),
                           np.full(n_si, eps_si / h)])
    left, right = link[:-1], link[1:]
    surface = n_ox - 1
    cell = np.zeros(left.size)
    cell[surface] = h / 2
    cell[surface + 1:] = h
    sheet = np.zeros(left.size)
    sheet[surface - int(round(depth * n_ox / t_ox))] = sheet_charge
    bands = np.zeros((3, left.size))
    bands[0, 1:] = right[:-1]
    bands[2, :-1] = left[1:]
    phi = np.zeros(left.size)
    converged = False
    for _ in range(200):
        carriers = np.exp(sign * phi / v_th)
        residual = -(left + right) * phi + sheet
        residual += sign * q * doping * (1 - carriers) * cell
        residual[1:] += left[1:] * phi[:-1]
        residual[:-1] += right[:-1] * phi[1:]
        residual[0] += left[0] * gate_v
        bands[1] = -(left + right) - q * doping * carriers * cell / v_th
        step = solve_banded((1, 1), bands, -residual)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-10:
            converged = True
            break
    assert converged
    # Small-signal response of the gate charge to the gate voltage.
    carriers = np.exp(sign * phi / v_th)
    bands[1] = -(left + right) - q * doping * carriers * cell / v_th
    drive = np.zeros(left.size)
    drive[0] = -left[0]
    response = solve_banded((1, 1), bands, drive)
    return left[0] * (1 - response[0]), phi[surface]


def cubic_slope(sign, cap, doping, c_ox):
    """Derived dC/dQ."""
    return sign * cap**3 / (q * eps_si * doping * c_ox)


def solved_slope(sign, doping, t_ox, gate_v, depth=0.0, temperature=300.0):
    """dC/dQ by central difference of full solutions."""
    dq = q * 1e9
    plus = solve_mos(sign, doping, t_ox, gate_v, dq, depth, temperature)[0]
    minus = solve_mos(sign, doping, t_ox, gate_v, -dq, depth, temperature)[0]
    return (plus - minus) / (2 * dq)


# Sign and size of the law for both doping types and several structures.
worst = 0.0
for sign, doping, t_ox, gate_v in [(1, 1e16, 20 * NM, -0.75),
                                   (-1, 1e16, 20 * NM, 0.75),
                                   (1, 1e17, 10 * NM, -1.0),
                                   (-1, 3e15, 50 * NM, 1.5)]:
    cap = solve_mos(sign, doping, t_ox, gate_v)[0]
    ratio = (solved_slope(sign, doping, t_ox, gate_v)
             / cubic_slope(sign, cap, doping, eps_ox / t_ox))
    worst = max(worst, abs(ratio - 1))
assert worst < 1e-3        # deviation comes mainly from the finite step in dQ

# Worked example.
N, t_ox, V, T, n_emit = 1e16, 20 * NM, -0.75, 300.0, 1e10
v_th = thermal_voltage(T)
c_ox = eps_ox / t_ox
dQ = q * n_emit

# The power of C, with only the gate voltage varied.
volts = [-0.5, -0.75, -1.0, -1.5]
caps = [solve_mos(1, N, t_ox, v)[0] for v in volts]
slopes = [solved_slope(1, N, t_ox, v) for v in volts]
power = np.polyfit(np.log(caps), np.log(slopes), 1)[0]
assert abs(power - 3) < 5e-3

# Depletion model: width from the voltage balance, found as a root.
W = brentq(lambda w: q * N * w**2 / (2 * eps_si) + q * N * w / c_ox - abs(V),
           0.0, 1e-3, xtol=1e-18)
psi = q * N * W**2 / (2 * eps_si)
c_dep = 1 / (1 / c_ox + W / eps_si)
dc_dep = cubic_slope(1, c_dep, N, c_ox) * dQ
dW = -c_dep * dQ / (q * N * c_ox)

# Full solutions before and after emission.
c_before, phi_s = solve_mos(1, N, t_ox, V)
c_after = solve_mos(1, N, t_ox, V, dQ)[0]
dc_full = c_after - c_before
dc_law = cubic_slope(1, c_before, N, c_ox) * dQ
x = dc_law / c_before
assert abs(dc_full / dc_law - 1 - 1.5 * x) < 5e-4
n_linear = dc_full / cubic_slope(1, c_before, N, c_ox) / q
n_finite = (c_before**-2 - c_after**-2) * eps_si * N * c_ox / 2
assert abs(n_finite / n_emit - 1) < 1e-3

# Majority carriers act as a shift of the gate voltage by kT/q.
c_shifted = (c_ox**-2 + 2 * (abs(V) - v_th) / (q * eps_si * N))**-0.5
assert abs(c_shifted / c_before - 1) < 1e-4
assert abs(c_dep / c_before - 1) > 5e-3

# A gate shift of -dQ/C_ox restores the capacitance.
gate_shift = -dQ / c_ox
c_restored = solve_mos(1, N, t_ox, V + gate_shift, dQ)[0]
assert abs(c_restored / c_before - 1) < 1e-5

# Charge inside the oxide carries the weight 1 - depth/t_ox.
base_slope = solved_slope(1, N, t_ox, V)
weight_1nm = solved_slope(1, N, t_ox, V, depth=1 * NM) / base_slope
weight_5nm = solved_slope(1, N, t_ox, V, depth=5 * NM) / base_slope
assert abs(weight_1nm - (1 - 1 * NM / t_ox)) < 1e-3
assert abs(weight_5nm - (1 - 5 * NM / t_ox)) < 1e-3

# Near flat band the law must fail.
v_flat = -0.05
c_flat = solve_mos(1, N, t_ox, v_flat)[0]
flat_ratio = (solved_slope(1, N, t_ox, v_flat)
              / cubic_slope(1, c_flat, N, c_ox))
assert abs(flat_ratio - 1) > 0.1

# The law at a lower temperature of use.
T_cold = 150.0
c_cold = solve_mos(1, N, t_ox, V, temperature=T_cold)[0]
cold_ratio = (solved_slope(1, N, t_ox, V, temperature=T_cold)
              / cubic_slope(1, c_cold, N, c_ox))
assert abs(cold_ratio - 1) < 1e-3


# Graded doping in the depletion model: the edge value enters the law.
def graded(depth):
    return N * (1 + depth / (300 * NM))


def graded_charge(voltage, extra):
    def balance(w):
        bend = quad(lambda y: q * graded(y) * y / eps_si, 0, w)[0]
        layer = quad(lambda y: q * graded(y), 0, w)[0]
        return bend + (layer + extra) / c_ox - voltage
    w = brentq(balance, 1e-7, 1e-4, xtol=1e-20, rtol=1e-14)
    return quad(lambda y: q * graded(y), 0, w)[0]


def graded_cap(extra):
    dv = 5e-3
    return (graded_charge(abs(V) + dv, extra)
            - graded_charge(abs(V) - dv, extra)) / (2 * dv)


small = q * 1e9
c_graded = graded_cap(0.0)
slope_graded = (graded_cap(small) - graded_cap(-small)) / (2 * small)
edge = eps_si * (1 / c_graded - 1 / c_ox)
edge_ratio = slope_graded / cubic_slope(1, c_graded, graded(edge), c_ox)
surface_ratio = slope_graded / cubic_slope(1, c_graded, N, c_ox)
assert abs(edge_ratio - 1) < 2e-3
assert abs(surface_ratio - 1) > 0.1

# Size of neglected effects; the material inputs below are rough values.
n_i, N_c, donor_depth = 1e10, 2.8e19, 0.045
sigma, v_carrier, trap_depth = 1e-15, 2e7, 0.50
barrier, mass_ratio = 3.1, 0.4
break_ox, break_si = 10.0, 0.3             # MV/cm
field_si = q * N * W / eps_si
field_ox = q * N * W / eps_ox
holes = n_i**2 / N * np.exp(-phi_s / v_th) * v_th / field_si


def ionized_fraction(temperature):
    vt = thermal_voltage(temperature)
    a = N_c * (temperature / 300)**1.5 / 2 * np.exp(-donor_depth / vt)
    return 2 / (1 + np.sqrt(1 + 4 * N / a))


n_surface = N * np.exp(phi_s / v_th)
capture_rate = sigma * v_carrier * n_surface
fermi_depth = v_th * np.log(N_c / n_surface)
emission_time = np.exp(trap_depth / v_th) / (sigma * v_carrier * N_c)
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier * q) / const.hbar
tunnel_log = -2 * kappa * (t_ox / 100) / np.log(10)
patch_count = n_emit * np.pi * W**2
random_part = 1.5 * x / patch_count        # share of dC, patches of radius W
assert holes < 0.01 * n_emit
assert capture_rate < 1e-3 * 2 * np.pi * 1e6
assert trap_depth < fermi_depth

nF = 1e9
print(f"doping N (n-type): {N:.1e} cm^-3")
print(f"oxide thickness: {t_ox/NM:.1f} nm")
print(f"relative permittivity Si, SiO2: {eps_si/eps_vac:.1f}, {eps_ox/eps_vac:.1f}")
print(f"gate voltage from flat band: {V:.2f} V")
print(f"temperature: {T:.0f} K; kT/q: {v_th*1e3:.2f} mV")
print(f"emitted electrons: {n_emit:.1e} cm^-2; dQ: {dQ*nF:.4f} nC/cm^2")
print(f"C_ox: {c_ox*nF:.2f} nF/cm^2")
print(f"depletion model, width W: {W/NM:.2f} nm")
print(f"depletion model, band bending: {psi:.4f} V")
print(f"depletion model, oxide voltage: {abs(V)-psi:.4f} V")
print(f"depletion model, C: {c_dep*nF:.3f} nF/cm^2")
print(f"depletion model, linear dW: {dW/NM:.3f} nm")
print(f"depletion model, linear dC: {dc_dep*nF:.4f} nF/cm^2")
print(f"depletion model, linear dC/C: {dc_dep/c_dep:.3e}")
print(f"full solver, band bending: {-phi_s:.4f} V")
print(f"full solver, C before: {c_before*nF:.4f} nF/cm^2")
print(f"full solver, C after: {c_after*nF:.4f} nF/cm^2")
print(f"full solver, dC: {dc_full*nF:.4f} nF/cm^2")
print(f"linear law with solved C, dC: {dc_law*nF:.4f} nF/cm^2")
print(f"linear law with solved C, x = dC/C: {x:.3e}")
print(f"next-order share of dC, 3x/2: {150*x:.2f} %")
print(f"depletion C with kT/q shift: {c_shifted*nF:.4f} nF/cm^2")
print(f"recovered density, linear law: {n_linear:.4e} cm^-2")
print(f"recovered density, finite law: {n_finite:.4e} cm^-2")
print(f"gate shift that restores C: {gate_shift*1e3:.2f} mV")
print(f"largest deviation from law with finite dQ step, four structures: {worst:.1e}")
print(f"fitted power of C: {power:.4f}")
print(f"solver/law at {v_flat:.2f} V (near flat band): {flat_ratio:.3f}")
print(f"solver/law at {T_cold:.0f} K: {cold_ratio:.5f}")
print(f"graded doping, ratio with edge N: {edge_ratio:.4f}")
print(f"graded doping, ratio with surface N: {surface_ratio:.4f}")
print(f"weight of charge 1 nm, 5 nm in oxide: {weight_1nm:.3f}, {weight_5nm:.3f}")
print(f"rough inputs n_i, N_c (300 K): {n_i:.1e}, {N_c:.1e} cm^-3")
print(f"equilibrium hole sheet: {holes:.1e} cm^-2")
print(f"degeneracy measure N/N_c: {N/N_c:.1e}")
print(f"rough donor depth: {donor_depth*1e3:.0f} meV")
print(f"ionized donors in neutral bulk, 300 K: {ionized_fraction(T):.4f}")
print(f"ionized donors in neutral bulk, 150 K: {ionized_fraction(T_cold):.3f}")
print(f"oxide field without standing interface charge: {field_ox/1e6:.3f} MV/cm (rough limit {break_ox:.0f})")
print(f"peak Si field: {field_si/1e6:.3f} MV/cm (rough limit {break_si:.1f})")
print(f"rough barrier, mass ratio: {barrier:.1f} eV, {mass_ratio:.1f}")
print(f"log10 of oxide tunnelling factor: {tunnel_log:.0f}")
print(f"rough cross-section, speed: {sigma:.0e} cm^2, {v_carrier:.0e} cm/s")
print(f"surface Fermi level below band edge: {fermi_depth:.3f} eV")
print(f"electron capture rate at surface: {capture_rate:.2e} s^-1")
print(f"angular frequency at 1 MHz: {2*np.pi*1e6:.2e} s^-1")
print(f"zero-field emission time, trap {trap_depth:.2f} eV deep: {emission_time*1e3:.3f} ms")
print(f"emitted charges in a patch of radius W: {patch_count:.1f}")
print(f"random-placement share of dC (estimate): {100*random_part:.3f} %")
print("no test failed")
```

Output:

```
doping N (n-type): 1.0e+16 cm^-3
oxide thickness: 20.0 nm
relative permittivity Si, SiO2: 11.7, 3.9
gate voltage from flat band: -0.75 V
temperature: 300 K; kT/q: 25.85 mV
emitted electrons: 1.0e+10 cm^-2; dQ: 1.6022 nC/cm^2
C_ox: 172.66 nF/cm^2
depletion model, width W: 257.16 nm
depletion model, band bending: 0.5114 V
depletion model, oxide voltage: 0.2386 V
depletion model, C: 32.664 nF/cm^2
depletion model, linear dW: -1.892 nm
depletion model, linear dC: 0.1948 nF/cm^2
depletion model, linear dC/C: 5.965e-03
full solver, band bending: 0.5163 V
full solver, C before: 33.2202 nF/cm^2
full solver, C after: 33.4271 nF/cm^2
full solver, dC: 0.2069 nF/cm^2
linear law with solved C, dC: 0.2050 nF/cm^2
linear law with solved C, x = dC/C: 6.170e-03
next-order share of dC, 3x/2: 0.93 %
depletion C with kT/q shift: 33.2202 nF/cm^2
recovered density, linear law: 1.0094e+10 cm^-2
recovered density, finite law: 1.0000e+10 cm^-2
gate shift that restores C: -9.28 mV
largest deviation from law with finite dQ step, four structures: 1.4e-06
fitted power of C: 2.9998
solver/law at -0.05 V (near flat band): 0.482
solver/law at 150 K: 1.00000
graded doping, ratio with edge N: 1.0000
graded doping, ratio with surface N: 0.5904
weight of charge 1 nm, 5 nm in oxide: 0.950, 0.750
rough inputs n_i, N_c (300 K): 1.0e+10, 2.8e+19 cm^-3
equilibrium hole sheet: 3.1e+06 cm^-2
degeneracy measure N/N_c: 3.6e-04
rough donor depth: 45 meV
ionized donors in neutral bulk, 300 K: 0.9960
ionized donors in neutral bulk, 150 K: 0.942
oxide field without standing interface charge: 0.119 MV/cm (rough limit 10)
peak Si field: 0.040 MV/cm (rough limit 0.3)
rough barrier, mass ratio: 3.1 eV, 0.4
log10 of oxide tunnelling factor: -99
rough cross-section, speed: 1e-15 cm^2, 2e+07 cm/s
surface Fermi level below band edge: 0.722 eV
electron capture rate at surface: 4.24e-01 s^-1
angular frequency at 1 MHz: 6.28e+06 s^-1
zero-field emission time, trap 0.50 eV deep: 0.448 ms
emitted charges in a patch of radius W: 20.8
random-placement share of dC (estimate): 0.045 %
no test failed
```
